# How Many FFT Points a Plane-Wave Density Needs

**Q:** My orbitals contain plane waves with integer indices from $-M$ to $M$. That is $2M+1$ coefficients, so an FFT grid of $2M+1$ points holds each orbital without loss. Why should the density need more?

**A:** Because the density is quadratic in the orbitals. Take a periodic cell of length $L$ and write

$$
\psi_b(x)=\frac{1}{\sqrt L}\sum_{m=-M}^{M}c_{bm}\,e^{2\pi i m x/L},\qquad
n(x)=\sum_b f_b\,|\psi_b(x)|^2 ,
$$

with real occupations $f_b\ge 0$. Multiplying each orbital by its conjugate gives

$$
n(x)=\frac1L\sum_b f_b\sum_{m,m'}c_{bm}c^*_{bm'}\,e^{2\pi i(m-m')x/L}.
$$

Now collect the terms with the same difference $q=m-m'$, that is, put $m=m'+q$:

$$
n(x)=\sum_q n_q\,e^{2\pi i q x/L},\qquad
n_q=\frac1L\sum_b f_b\sum_{m'}c_{b,m'+q}\,c^*_{bm'} .
$$

Coefficients with an index outside $[-M,M]$ are zero. The largest difference is $M-(-M)=2M$ and the smallest is $-2M$. The density therefore has up to $4M+1$ Fourier coefficients. Physically, two waves running in opposite directions interfere, and their fringes are twice as fine as the phase pattern of either wave.

**Q:** But I compute the density point by point. I transform each orbital to the grid, square it there and add. If the orbital values are right, so are the density values. Where can an error enter?

**A:** Not in those values. On the points $x_j=jL/N$, with $j=0,\dots,N-1$, the padded transform evaluates the finite sum for $\psi_b$, so in exact arithmetic $n(x_j)$ is correct on any grid with $N\ge2M+1$. The error enters when the samples are used to infer the Fourier coefficients, as the Hartree potential requires, or the density between the points.

The discrete transform of the samples is

$$
\tilde n_p=\frac1N\sum_{j=0}^{N-1}n(x_j)\,e^{-2\pi i pj/N}
=\sum_{q=-2M}^{2M}n_q\left[\frac1N\sum_{j=0}^{N-1}z^j\right],
\qquad z=e^{2\pi i(q-p)/N}.
$$

If $N$ divides $q-p$, then $z=1$ and the bracket equals 1. Otherwise $z\ne1$ while $z^N=1$, and the geometric series gives

$$
\frac1N\sum_{j=0}^{N-1}z^j=\frac1N\,\frac{z^N-1}{z-1}=0 .
$$

Only the indices $q=p+lN$, with integer $l$, survive:

$$
\tilde n_p=\sum_{l}n_{p+lN}.
$$

This folding of several true coefficients into one bin is aliasing.

**Q:** So which $N$ prevents it?

**A:** Two coefficients share a bin if their indices differ by a nonzero multiple of $N$. Two indices in $[-2M,2M]$ differ by at most $4M$. Hence, if

$$
N\ge 4M+1 ,
$$

no two of them share a bin. Each $\tilde n_q$ with $|q|\le2M$ then equals $n_q$, and

$$
n(x)=\sum_{q=-2M}^{2M}\tilde n_q\,e^{2\pi i q x/L}
$$

holds at every $x$, not just on the grid. That proves the sufficiency of $4M+1$ points.

One convention matters here. FFT bins are usually stored as $0,\dots,N-1$, so a negative index $q$ sits in bin $N+q$. It must be read back as $q$. The waves with indices $q$ and $N+q$ agree on the grid but not between its points.

**Q:** The shortest wavelength in the density is $L/2M$. Two points per wavelength gives $N=4M$. Is the extra point not mere caution?

**A:** It is needed. At $N=4M$ the wave $\sin(4\pi Mx/L)$ has the grid values $\sin(\pi j)=0$. The grid sees the cosine of that wavelength and is blind to the sine.

**Q:** That shows that some function is lost. A density is not an arbitrary function, though. It is nonnegative and comes from orbitals. Could those constraints rescue the smaller grid?

**A:** No. For $M\ge1$ and any $N\le4M$, here are two legitimate densities with the same samples. Let $\theta=2\pi x/L$, let $p$ be $N/2$ rounded up, and let $r=N-p$. Then $r\le p\le2M$. Take

$$
\psi_1=\frac{1}{\sqrt{2L}}\left[e^{-iM\theta}-i\,e^{i(p-M)\theta}\right],\qquad
\psi_2=\frac{1}{\sqrt{2L}}\left[e^{-iM\theta}+i\,e^{i(r-M)\theta}\right].
$$

All their indices lie between $-M$ and $M$. For the first,

$$
|\psi_1|^2=\frac{1}{2L}\left[1+1+2\,\mathrm{Re}\left(-i\,e^{ip\theta}\right)\right]
=\frac{1+\sin p\theta}{L},
$$

because $-i(\cos p\theta+i\sin p\theta)=\sin p\theta-i\cos p\theta$. The opposite sign in the second gives

$$
|\psi_2|^2=\frac{1-\sin r\theta}{L}.
$$

Both integrate to 1. If $r=0$, which happens for $N=1$, the two waves of $\psi_2$ merge into one with coefficient $(1+i)/\sqrt2$ of modulus 1, and the formula still holds.

On the grid $\theta_j=2\pi j/N$, and $p=N-r$ gives

$$
\sin p\theta_j=\sin\left(2\pi j-r\theta_j\right)=-\sin r\theta_j .
$$

The samples agree at every point. The functions differ: if $p\ne r$ they contain different waves, and if $p=r$ they contain the same sine with opposite signs. No reconstruction from the samples can tell which density was meant. The bound $4M+1$ is therefore sharp for the whole class of densities. For $M=0$ the density is constant and one point suffices, as the formula says.

**Q:** Then a grid smaller than $4M+1$ is useless?

**A:** It is not useless, but its reliable range is shorter. A coefficient $n_q$ is contaminated by $n_{q+lN}$ with $l\ne0$. Since $|q+lN|\ge N-|q|$, every such partner lies outside the density band if $N-|q|>2M$. For $2M+1\le N\le4M$, the coefficients with

$$
|q|\le N-2M-1
$$

are therefore clean. At $N=3M+1$ this covers $|q|\le M$. At $N=2M+1$ it covers just $q=0$, which is the mean density. The electron count is then still right although every other coefficient may be wrong, so a correct electron count does not rule out aliasing.

At $N=4M$ just the pair $\pm2M$ collides. Because the density is real, $n_{-2M}=n_{2M}^*$, and the shared bin holds $2\,\mathrm{Re}\,n_{2M}$. If it is divided equally between the two indices, the reconstruction contains $2\,\mathrm{Re}\,n_{2M}\cos2M\theta$. The true contribution is

$$
n_{2M}e^{2iM\theta}+n_{2M}^*e^{-2iM\theta}
=2\,\mathrm{Re}\,n_{2M}\cos2M\theta-2\,\mathrm{Im}\,n_{2M}\sin2M\theta .
$$

Reconstruction minus truth is $2\,\mathrm{Im}\,n_{2M}\sin2M\theta$, whose largest magnitude is $2|\mathrm{Im}\,n_{2M}|$. This error depends on where the atoms sit relative to the grid. Shifting the density by $d$ multiplies $n_{2M}$ by $e^{-4\pi iMd/L}$, which turns real part into imaginary part and back.

**Q:** I would like to see this in numbers. What is $M$ for a cell I might meet in work on ferroelectric hafnia?

**A:** Take $L=0.5$ nm for the polar axis and an orbital cutoff $E_{\rm cut}=500$ eV, both rough values. Such a cutoff is common with the projector augmented-wave method, whose additional charge is discussed at the end. Norm-conserving pseudopotentials for oxygen often need a higher one, and $k_{\max}$ grows as its square root. At the centre of the Brillouin zone, $\Gamma$, the cutoff keeps waves with $\hbar^2k^2/2m_e\le E_{\rm cut}$. The largest wave number is

$$
k_{\max}=\frac{\sqrt{2m_eE_{\rm cut}}}{\hbar}=114.56\ \mathrm{nm^{-1}},\qquad
R=\frac{Lk_{\max}}{2\pi}=\frac{0.5\times114.56}{2\pi}=9.116 .
$$

Rounding down gives $M=9$. The density reaches index 18, and the minimum grid is $4\times9+1=37$ points, with a spacing of $0.5/37=0.0135$ nm. If the FFT prefers lengths with factors 2, 3 and 5, the next one is 40, and it satisfies the bound too.

**Q:** And what happens to an actual density if I ignore the bound?

**A:** Here is a one-dimensional model, not a calculation of HfO$_2$. Each cell has two attractive Gaussian wells of depths 150 and 100 eV, centred at 0.06 and 0.27 nm, with standard deviation 0.02 nm. In the basis with $M=9$, the four lowest orbitals at $\Gamma$, at $-83.1$, $-48.6$, $-0.8$ and $8.4$ eV, each hold two electrons. The mean line density is $8/0.5=16$ nm$^{-1}$, and the peak is 42.5 nm$^{-1}$.

The orbitals are now held fixed and just the number of grid points is changed. Each grid has a point at $x=0$; below 37 points, shifting the grid relative to the wells would change the errors. The largest error of the reconstructed density is:

| $N$ | Error (nm$^{-1}$) | Error / peak |
|---|---:|---:|
| 37 | $6\times10^{-14}$ | rounding |
| 36 | $7.2\times10^{-4}$ | $1.7\times10^{-5}$ |
| 28 | $3.5\times10^{-2}$ | $8\times10^{-4}$ |
| 19 | $0.93$ | $2.2\times10^{-2}$ |

The value at $N=36$ agrees with $2|\mathrm{Im}\,n_{18}|=7.222\times10^{-4}$ nm$^{-1}$, computed separately from the orbital coefficients. All four grids give 8 electrons.

**Q:** An error of two parts in $10^5$ at $N=36$ hardly supports your insistence on one more point.

**A:** It is small because of these orbitals, not because of the grid. For $q=2M$ the convolution has one term per orbital:

$$
n_{2M}=\frac1L\sum_b f_b\,c_{bM}\,c^*_{b,-M}.
$$

Each term is a product of the two outermost coefficients, so it is small when the orbital carries little weight at the edge of the basis. Here the four terms also cancel in part, which makes the sum about five times smaller than their magnitudes added together. The orbital $\psi_1$ above, with $p=2M$, puts half its weight on each edge. At $N=36$ its samples are uniform, and the reconstructed density is wrong by 100% of its mean. A smaller grid is thus in general an approximation, which is good only if the density coefficients that it folds are small. Symmetry can provide exceptions: at $N=4M$, a density symmetric about a grid point has a real $n_{2M}$ and is recovered exactly. The $4M+1$ grid needs no such assumption.

**Q:** I care about energies more than about density at a point. Does the Hartree energy inherit these errors?

**A:** It does, with a weight that favours long waves. In this model each electron is spread uniformly over a lateral area $A=0.25$ nm$^2$, with a uniform neutralising background and no average field. Let $G_q=2\pi q/L$. Gauss's law for the field $F$ reads $iG_qF_q=-en_q/(\varepsilon_0A)$ for $q\ne0$. The field energy per cell is then

$$
E_H=\frac{\varepsilon_0}{2}AL\sum_{q\ne0}|F_q|^2
=\frac{e^2L}{2\varepsilon_0A}\sum_{q\ne0}\frac{|n_q|^2}{G_q^2},
$$

which equals 2.536 eV here. At $N=37$ the error is at the level of rounding. At $N=36$ it is $-9\times10^{-11}$ eV. The negative sign follows from the folding: both edge coefficients are replaced by their real part, so the sum loses $2(\mathrm{Im}\,n_{2M})^2/G_{2M}^2$.

The errors at $N=28$ and $19$ are $+1.3\times10^{-6}$ and $+1.1\times10^{-3}$ eV. Their sign is not fixed by this argument, since a folded coefficient adds to another one with a phase that depends on the density.

**Q:** After the density comes the potential, which I multiply by an orbital on the same grid. That product has still higher indices. Do I need a larger grid for it?

**A:** Not if you want just the part of $V\psi$ that lies in the orbital basis, and if $V$ has first been limited to $|q|\le2M$. The wanted coefficients are

$$
(V\psi)_m=\sum_{m'=-M}^{M}V_{m-m'}\,c_{m'},\qquad |m|\le M .
$$

Here $|m-m'|\le2M$, so the discarded components of $V$ would not have contributed. The full product reaches index $2M+M=3M$. A product index $s$ contaminates $m$ if $s=m+lN$ with $l\ne0$, which requires $|s|\ge N-M$. For $N\ge4M+1$ this means $|s|\ge3M+1$, where the product vanishes. Up to $N=6M$ the high part of the product does alias, but it lands outside the orbital band and is thrown away.

At $N=4M$ the index $-3M$ lands on $M$ and adds the unwanted term $V_{-2M}c_{-M}$. In a test with random potentials and orbitals for $M=1$ to $5$, the grid product agreed with the explicit sum at $N=4M+1$ and disagreed at $N=4M$.

**Q:** Real calculations use many $k$-points. Does the count survive?

**A:** The theorem survives, but the index range may change. A Bloch orbital contains waves with wave number $2\pi(m+\kappa)/L$, where $\kappa$ is fixed by the $k$-point, and the cutoff demands $|m+\kappa|\le R$. In $|\psi|^2$ the common $\kappa$ cancels, so what counts is the largest difference between allowed integers $m$. They lie in the interval $[-R-\kappa,\,R-\kappa]$ of length $2R$. Two integers in it differ by at most $\lfloor2R\rfloor$, where the brackets mean rounding down. This value is reached when the lower end of the interval is itself an integer. A grid that is safe for every $k$ thus needs

$$
N\ge2\lfloor2R\rfloor+1 .
$$

For $R=9.116$ this is $2\times18+1=37$, as before. For $R=9.6$ the range at $\Gamma$ still has $M=9$ and asks for 37 points, while $\lfloor19.2\rfloor=19$ asks for 39. At $\kappa=1/2$ the integers then run from $-10$ to $9$.

**Q:** What about exchange and correlation? They are not quadratic in the orbitals.

**A:** For local functionals the guarantee ends. Exact exchange is different: it is built from products $\psi_a^*\psi_b$, which at $\Gamma$ have the same index range as the density, so $4M+1$ points hold them too. The local exchange energy of this model is

$$
E_x=-\frac34\left(\frac3\pi\right)^{1/3}\frac{e^2}{4\pi\varepsilon_0}\,A\int_0^L\left(\frac{n}{A}\right)^{4/3}dx ,
$$

and a fractional power of a band-limited function is in general not band-limited. On the 37-point grid with a point at $x=0$, the interpolated $n^{4/3}$ misses the true function by up to $1.5\times10^{-4}$ of its peak.

The energy fares better. It needs the grid average of $g=n^{4/3}$, and the folding formula with $p=0$ gives $\tilde g_0=g_0+\sum_{l\ne0}g_{lN}$. The contaminating terms start at index $\pm37$, whereas the interpolated function already misplaces the coefficients from $\pm19$ on. With this grid position the error of $E_x$ is $1.4\times10^{-7}$ eV out of $-37.09$ eV; a shift of the grid changes it and can reverse its sign. That small number belongs to this smooth density. It is not a bound for other densities or for functionals that use density gradients.

**Q:** So with 37 points, is my density converged?

**A:** It is free of aliasing, which is a different matter. Solving the same wells with $M=40$ changes the density by up to 1.14 nm$^{-1}$, or 2.7% of the peak, and lowers the sum of the occupied orbital energies, two electrons in each, by 0.61 eV. For the grid position used here, this largest error exceeds even the 0.93 nm$^{-1}$ of the 19-point grid. That order is not general: it can reverse if the grid is shifted, or if the root-mean-square error is compared instead of the largest one. The other energies shift as well: with $M=40$ the Hartree energy is 2.58 eV instead of 2.536 eV, and the local exchange energy is $-37.14$ eV instead of $-37.09$ eV. The FFT grid represents faithfully the density that the basis supplies, but it cannot correct that density.

**Q:** How far is all this from a real hafnia calculation?

**A:** The cell length, lateral area and cutoff are of the right rough size for the polar orthorhombic phase. The eight electrons are not: a cell with four formula units has at least 64 valence electrons, moving in three dimensions. The counting carries over axis by axis. If the indices along axis $i$ run from $-M_i$ to $M_i$, their differences stay within $\pm2M_i$, and $N_i\ge4M_i+1$ on each axis prevents collisions. For a cell vector $\mathbf a_i$, the index is $m_i=\mathbf G\cdot\mathbf a_i/2\pi$, so at $\Gamma$ a spherical cutoff gives $|m_i|\le k_{\max}|\mathbf a_i|/2\pi$, also in a skewed cell.

One assumption that can fail is that the density consists of orbital products alone. Ultrasoft pseudopotentials and the projector augmented-wave method add localised augmentation charges, which are not confined to $|q|\le2M$. For a Gaussian charge of standard deviation $\sigma=0.015$ nm, an illustrative width, the coefficient at the first index outside the 37-point grid, $q=19$, relative to the coefficient at $q=0$, is

$$
e^{-G_{19}^2\sigma^2/2}=1.6\times10^{-3},\qquad G_{19}=\frac{2\pi\times19}{0.5\ \mathrm{nm}} .
$$

Such a charge calls for its own convergence check, often on a denser grid. The numerical output below lists the main values used here.

## Computed values

```
Cell length: 0.500 nm; lateral area: 0.250 nm^2
Orbital cutoff: 500.0 eV
Largest wave number: 114.558 nm^-1
Index radius L*k_max/(2 pi): 9.1162
Largest orbital index M: 9
Largest density index 2M: 18
Minimum grid 4M+1: 37 points
Grid spacing at minimum: 0.01351 nm
Next length with factors 2,3,5: 40 points
Well depths: 150.0, 100.0 eV
Well centres: 0.060, 0.270 nm
Well width (standard deviation): 0.020 nm
Doubly occupied orbitals: 4
Occupied energies: -83.144, -48.553, -0.839, 8.383 eV
Gap to next level at Gamma: 2.085 eV
Mean line density: 16.000 nm^-1
Peak line density: 42.544 nm^-1
Hartree energy per cell: 2.536475 eV
N=37: max density error 6.040e-14 nm^-1
N=37: Hartree error 1.332e-15 eV
N=37: electron count 8.0000000000
N=36: max density error 7.222e-04 nm^-1
N=36: Hartree error -9.224e-11 eV
N=36: electron count 8.0000000000
N=28: max density error 3.467e-02 nm^-1
N=28: Hartree error 1.286e-06 eV
N=28: electron count 8.0000000000
N=19: max density error 9.290e-01 nm^-1
N=19: Hartree error 1.081e-03 eV
N=19: electron count 8.0000000000
Predicted error 2|Im n_2M| at N=4M: 7.222e-04 nm^-1
Worst-case orbital, N=4M: error 100.00 % of mean
Basis truncation, max density error: 1.140e+00 nm^-1
Basis truncation, band-energy sum: 6.079e-01 eV
Local exchange energy per cell: -37.093169 eV
Exchange error on minimum grid: 1.383e-07 eV
Max error of n^(4/3) / its peak: 1.530e-04
Augmentation charge width: 0.015 nm
First index outside minimum grid: 19
Augmentation coefficient there / charge: 1.640e-03
Minimum grid over all k, example: 37 points
Index radius of second k test: 9.6
Second k test, Gamma only: 37 points
Second k test, all k: 39 points
```
